\section*{How does the alloy broadening of an acceptor level respond when one condition changes?}

\subsection*{Question}

I am looking at a Mg acceptor in random Al$_x$Ga$_{1-x}$N with $x=0.2$ at $T=300$~K. Each acceptor has different Al and Ga neighbours, so the level $E_\mathrm{A}$ is spread around a mean $E_0$. I use a model with these assumed parameters:
\begin{itemize}
\item slope of the valence-band edge with composition, $v=dE_\mathrm{V}/dx=-0.8$~eV;
\item volume per cation site, $\Omega=0.023$~nm$^3$;
\item effective Bohr radius of the bound hole, $a=0.8$~nm;
\item degeneracy factor of the neutral acceptor, $g=4$;
\item Fermi level $E_\mathrm{F}$ held 0.15~eV below $E_0$.
\end{itemize}
What happens to the width of the level, and to the average ionisation, if I change one thing at a time?
\begin{enumerate}
\item The Al fraction goes from 0.2 to 0.5, or all the way to 0.8.
\item The bound hole shrinks from $a=0.8$~nm to 0.7~nm.
\item The crystal is cooled from 300~K to 150~K.
\item The Fermi level moves from 0.15~eV below $E_0$ to 0.15~eV above it.
\item The Fermi level is no longer held, but follows from charge neutrality.
\end{enumerate}
Does more Al always mean more broadening? Does cooling sharpen the level? And does the spread make the acceptor look shallower or deeper?

\subsection*{Answer}

The width depends on composition and radius, but not on temperature. The apparent shift of the level depends on all three, and it has opposite signs for a Fermi energy well below and well above the level. To see why, we need the width first.

\subsubsection*{The width}

All energies are electron energies, so a level closer to the valence band is lower. Let $c_i=1$ if cation site $i$ holds Al and $c_i=0$ if it holds Ga. The sites are occupied independently, with probability $x$ for Al. Then $c_i-x$ has mean zero and variance
\begin{equation}
x(1-x)^2+(1-x)x^2=x(1-x).
\end{equation}

A region whose composition differs from the mean by $\delta x$ has its band edge displaced by $v\,\delta x$. Spread over individual sites, this is the potential $v\,\Omega\sum_i(c_i-x)\,\delta(\mathbf r-\mathbf r_i)$. First-order perturbation theory for a bound state $\psi$ gives
\begin{equation}
E_\mathrm{A}-E_0=v\,\Omega\sum_i(c_i-x)\,|\psi(\mathbf r_i)|^2 .
\end{equation}
The variances of independent sites add. Replacing the site sum by an integral over all space yields
\begin{equation}
\sigma^2=v^2x(1-x)\,\Omega\int|\psi|^4\,d^3r .
\end{equation}

For a single-band 1s state, $|\psi|^2=e^{-2r/a}/(\pi a^3)$, and
\begin{equation}
\int|\psi|^4\,d^3r=\frac{4\pi}{\pi^2a^6}\int_0^\infty r^2e^{-4r/a}\,dr=\frac{1}{8\pi a^3}.
\end{equation}
It helps to define an effective number of sampled sites:
\begin{equation}
\sigma=|v|\sqrt{\frac{x(1-x)}{N_\mathrm{eff}}},\qquad N_\mathrm{eff}=\frac{8\pi a^3}{\Omega}.
\end{equation}
The bound hole averages the composition over $N_\mathrm{eff}$ sites, and $\sigma$ is the remaining statistical error of that average, converted to energy by $v$.

Here $N_\mathrm{eff}=559$ and $\sigma=13.5$~meV. I take the distribution of levels to be Gaussian, so its full width at half maximum is $2\sqrt{2\ln2}\,\sigma=2.355\,\sigma=31.9$~meV.

The integral also counts the cell of the acceptor itself, which is not a random site. Since $|\psi|^4$ is largest at the centre, that cell contributes at most the share $8\Omega/(\pi a^3)$ of $\sigma^2$, here 11.4\%.

\subsubsection*{The apparent shift}

An acceptor at $E_\mathrm{A}$ is ionised with probability
\begin{equation}
f=\frac{1}{1+g\,e^{(E_\mathrm{A}-E_\mathrm{F})/kT}} .
\end{equation}
With $E_\mathrm{F}$ well below the level, few acceptors are ionised and $f\simeq g^{-1}e^{-(E_\mathrm{A}-E_\mathrm{F})/kT}$. The Gaussian average of this exponential is
\begin{equation}
\langle f\rangle=\frac{S}{g}\,e^{-(E_0-E_\mathrm{F})/kT},\qquad S=e^{\sigma^2/2(kT)^2}.
\end{equation}
This is the ionisation of a sharp level at
\begin{equation}
E_\mathrm{eff}=E_0-\frac{\sigma^2}{2kT}.
\end{equation}
The acceptor looks shallower. Levels below $E_0$ gain more ionisation than levels above it lose, because the exponential is convex. Since $v<0$, the low levels belong to acceptors in Al-rich surroundings.

Completing the square in the average shows that the ionised acceptors are centred at $E_0-\sigma^2/kT$. The exponential form must therefore hold there too, and not just at $E_0$. For the starting conditions the shift is $-3.54$~meV and $S=1.15$.

\subsubsection*{Change 1: more aluminium}

\textbf{Reasoning.} What matters is the uncertainty of each site, not the amount of Al. A site is most uncertain when both atoms are equally likely, so the broadening grows up to $x=1/2$ and then falls. Exchanging the probabilities of Al and Ga leaves the variance unchanged.

\textbf{Calculation.} I keep $v$, $\Omega$, $a$ and the distance $E_0-E_\mathrm{F}$ fixed. Going to $x=0.5$ multiplies $\sigma$ by
\begin{equation}
\sqrt{\frac{x'(1-x')}{x(1-x)}}=1.25,
\end{equation}
where $x'$ is the new Al fraction. The width parameter becomes 16.9~meV. The shift goes as $\sigma^2$ and becomes $-5.53$~meV. At $x=0.8$ the broadening is back at $\sigma=13.5$~meV, its starting value, although there is four times as much Al. So more Al does not always mean more broadening.

\subsubsection*{Change 2: a smaller bound hole}

\textbf{Reasoning.} A compact hole samples fewer sites, so its average composition fluctuates more. The broadening must increase. The number of sites follows the volume $a^3$, so $\sigma\propto a^{-3/2}$ and the shift scales as $a^{-3}$.

\textbf{Calculation.} With all other parameters fixed, $N_\mathrm{eff}$ drops from 559 to 375. Then $\sigma$ rises by the factor $(a/a')^{3/2}=1.22$, with $a'$ the new radius, to 16.5~meV. The shift rises by $(a/a')^3=1.49$, to $-5.28$~meV. The bound on the share of the acceptor's own cell rises as well, to 17.1\%.

\subsubsection*{Change 3: cooling}

\textbf{Reasoning.} The atoms stay on their sites, and I keep $v$, $\Omega$ and $a$ independent of temperature. The distribution of levels is then frozen, and cooling does not sharpen it. What changes is how strongly the occupation favours the low-energy tail. A colder system is more selective, so the acceptor looks shallower still.

\textbf{Calculation.} At 150~K, $\sigma$ is still 13.5~meV. Halving $T$ doubles the shift, to $-7.08$~meV. The exponent of $S$ contains $T^{-2}$ and becomes four times as large, so $S$ grows from 1.15 to 1.73.

This does not mean that more acceptors are ionised in the cold. $S$ compares the broadened level with a sharp one at the same temperature. With $E_0-E_\mathrm{F}$ fixed, the mean ionised fraction $\langle f\rangle$ itself falls, because $e^{-(E_0-E_\mathrm{F})/kT}$ drops faster than $S$ rises.

\subsubsection*{Change 4: the Fermi level crosses to the other side}

\textbf{Reasoning.} With $E_\mathrm{F}$ well above the level, most acceptors are ionised and the neutral ones are the minority. The acceptors most likely to be neutral are those with the \emph{highest} levels. The same spread now favours the upper tail, so the sign of the shift reverses.

\textbf{Calculation.} The neutral fraction is $1-f\simeq g\,e^{(E_\mathrm{A}-E_\mathrm{F})/kT}$, and its average is
\begin{equation}
\langle1-f\rangle=g\,S\,e^{(E_0-E_\mathrm{F})/kT},\qquad E_\mathrm{eff}=E_0+\frac{\sigma^2}{2kT}.
\end{equation}
The shift is $+3.54$~meV, and the acceptor looks deeper. The factor $S=1.15$ is unchanged, but it now multiplies the neutral fraction. In both cases the spread increases the population of the minority charge state.

\subsubsection*{Summary at a held Fermi level}

\begin{center}
\begin{tabular}{lcccc}
\hline
Condition & $\sigma$ (meV) & FWHM (meV) & $E_\mathrm{eff}-E_0$ (meV) & $S$\\
\hline
Starting point & 13.5 & 31.9 & $-3.54$ & 1.15\\
$x=0.5$ & 16.9 & 39.8 & $-5.53$ & 1.24\\
$x=0.8$ & 13.5 & 31.9 & $-3.54$ & 1.15\\
$a=0.7$~nm & 16.5 & 38.9 & $-5.28$ & 1.23\\
$T=150$~K & 13.5 & 31.9 & $-7.08$ & 1.73\\
$E_\mathrm{F}$ above $E_0$ & 13.5 & 31.9 & $+3.54$ & 1.15\\
\hline
\end{tabular}
\end{center}

Averaging the full occupation function numerically over the Gaussian, instead of its exponential tail, reproduces every $S$ in the table to within 1\%.

\subsubsection*{Change 5: the Fermi level is released}

\textbf{Reasoning.} Start again from the first row of the table. At a fixed Fermi level the spread produces more ionised acceptors, and each one needs a free hole to balance its charge. More holes mean a lower Fermi level, which in turn reduces the ionisation. The gain survives, but it is smaller than $S$.

\textbf{Calculation.} Assume that there are no donors, that free electrons can be left out of the charge balance, and that the holes are non-degenerate, with effective density of states $N_\mathrm{V}$ at the mean band edge $E_\mathrm{V}$. For an acceptor density $N_\mathrm{A}$, neutrality requires
\begin{equation}
p=N_\mathrm{V}e^{-(E_\mathrm{F}-E_\mathrm{V})/kT}=N_\mathrm{A}\langle f\rangle .
\end{equation}
Multiplying the two expressions for $p$ eliminates $E_\mathrm{F}$:
\begin{equation}
p^2=\frac{N_\mathrm{V}N_\mathrm{A}}{g}\,S\,e^{-(E_0-E_\mathrm{V})/kT}.
\end{equation}
The hole density therefore rises by $\sqrt S$ relative to a sharp level at $E_0$. Let the doping be such that the sharp level would put $E_\mathrm{F}$ at the same 0.15~eV below $E_0$. The hole density then rises by the factor 1.07, where a held Fermi level would have given 1.15 for the ionised fraction. The Fermi level itself falls by $\sigma^2/(4kT)=1.77$~meV, half the size of the apparent level shift.